# Why a Triplet Defect's Hyperfine Constant Needs Division by 2S: a program that tests the result

```python
# Result under test: for an isolated multiplet of total spin S, the hyperfine
# constant in H = S.A.I is A = W * rho_s(R) / (2S), where
#   rho_s = n_up - n_down in the M_S = S state (its integral is 2S),
#   W = (2 mu0/3) g_e mu_B g_N mu_N, R = position of the nucleus, I = its spin.
# Leaving out 1/(2S) makes every coupling too large by the factor 2S.
# Example: triplet of two shallow donors in GaAs, effective-mass theory,
# full configuration interaction for two electrons in a Gaussian basis.
# Material parameters are rough typical values.
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, dblquad
from scipy.linalg import eigh
from pyscf import gto, ao2mo

PC = sc.physical_constants
G_E = abs(PC['electron g factor'][0])
MU_B = PC['Bohr magneton in eV/T'][0]
MU_N = PC['nuclear magneton in eV/T'][0]
HARTREE = PC['Hartree energy in eV'][0]
BOHR_NM = PC['Bohr radius'][0] * 1e9
EV_TO_MHZ = sc.e / sc.h / 1e6


def spin_matrices(s):
    m = s - np.arange(int(round(2 * s)) + 1)
    up = np.diag(np.sqrt(s * (s + 1) - m[1:] * (m[1:] + 1)), 1)
    return [(up + up.T) / 2, (up - up.T) / 2j, np.diag(m)]


# ---- contact field from the magnetisation current of a 1s cloud ----
def magnetisation(r):
    return np.exp(-2 * r) / np.pi


def field_integrand(r, c):
    # Biot-Savart at the origin, current = curl(M z), volume element included
    step = 1e-4
    slope = (magnetisation(r + step) - magnetisation(r - step)) / (2 * step)
    n = np.array([np.sqrt(1 - c * c), 0.0, c])
    current = slope * np.cross(n, [0.0, 0.0, 1.0])
    return np.cross(current, -n)[2] * 2 * np.pi / (4 * np.pi)


field = dblquad(field_integrand, -1, 1, 0, 20)[0]
field_ratio = field / magnetisation(0.0)
assert abs(field_ratio - 2 / 3) < 1e-5

# ---- coupled spins plus one nucleus: direct levels against projection ----
HALF = spin_matrices(0.5)


def embed(op, k, n):
    return np.kron(np.kron(np.eye(2**k), op), np.eye(2**(n - k - 1)))


def test_spin_model(n, bonds, rng):
    s = [[embed(op, k, n) for op in HALF] for k in range(n)]
    exchange = np.zeros((2**n, 2**n), complex)
    for i, j, strength in bonds:
        exchange += strength * sum(s[i][a] @ s[j][a] for a in range(3))
    sz = sum(s[k][2] for k in range(n))
    vec = np.linalg.eigh(exchange - 1e-3 * sz)[1]

    def mean(op, state):
        return np.real(np.vdot(vec[:, state], op @ vec[:, state]))
    total = round(2 * mean(sz, 0)) / 2
    density = np.array([2 * mean(s[k][2], 0) for k in range(n)])
    # next state of the same multiplet has M = S - 1
    density_next = np.array([2 * mean(s[k][2], 1) for k in range(n)])
    m_next = mean(sz, 1)
    assert abs(m_next - (total - 1)) < 1e-8
    assert np.allclose(density_next * total, density * m_next, atol=1e-8)
    # random symmetric tensors hold a contact part and an anisotropic part
    raw = rng.normal(size=(n, 3, 3))
    tensors = 1e-5 * (raw + raw.transpose(0, 2, 1) + 3 * np.eye(3))
    full = np.kron(exchange, np.eye(2))
    for k in range(n):
        for a in range(3):
            for b in range(3):
                full = full + tensors[k, a, b] * np.kron(s[k][a], HALF[b])
    count = 2 * int(round(2 * total + 1))
    direct = np.linalg.eigvalsh(full)[:count]
    direct = direct - np.linalg.eigvalsh(exchange)[0]
    undivided = np.einsum('k,kab->ab', density, tensors)
    big = spin_matrices(total)

    def levels(tensor):
        return np.linalg.eigvalsh(sum(
            tensor[a, b] * np.kron(big[a], HALF[b])
            for a in range(3) for b in range(3)))
    projected = levels(undivided / (2 * total))
    assert np.max(abs(direct - projected)) < 1e-3 * np.ptp(direct)
    excess = np.ptp(levels(undivided)) / np.ptp(direct)
    assert abs(excess - 2 * total) < 5e-3 * total
    return total, density.min(), excess


rng = np.random.default_rng(7)
models = [
    ('antiferro chain of 3', 3, [(0, 1, 1.0), (1, 2, 0.6)]),
    ('ferro pair', 2, [(0, 1, -1.0)]),
    ('antiferro star of 4', 4, [(0, 1, 1.0), (0, 2, 1.0), (0, 3, 1.0)]),
    ('ferro chain of 3', 3, [(0, 1, -1.0), (1, 2, -1.0)]),
    ('ferro chain of 4', 4, [(0, 1, -1.0), (1, 2, -1.0), (2, 3, -1.0)])]
model_results = [(name,) + test_spin_model(n, bonds, rng)
                 for name, n, bonds in models]

# ---- GaAs donor pair: rough typical parameters ----
mass, permittivity, lattice_nm = 0.067, 12.9, 0.565
g_band, gap_ev, central_cell_ev = -0.44, 1.52, 1e-4
bloch_enhancement = 4400.0      # Bloch density at As over its cell average
g_nuc, spin_nuc = 0.96, 1.5     # arsenic-75, g factor rounded
pair_nm, field_t, temp_k = 60.0, 0.1, 1.5

radius_nm = BOHR_NM * permittivity / mass
donor_hartree = HARTREE * mass / permittivity**2
binding = donor_hartree / 2
bond_nm = lattice_nm * np.sqrt(3) / 4
separation = pair_nm / radius_nm
nucleus = np.array([[bond_nm / radius_nm, 0.0, 0.0]])

mu_product = G_E * PC['Bohr magneton'][0] * g_nuc * PC['nuclear magneton'][0]
w_free = 2 * sc.mu_0 / 3 * mu_product / sc.e * 1e27     # eV nm^3
w_atomic = (2 * np.pi / 3 * sc.alpha**2 * G_E * g_nuc * sc.m_e / sc.m_p
            * HARTREE * BOHR_NM**3)
assert abs(w_free / w_atomic - 1) < 1e-6
w_host = w_free * bloch_enhancement
w_scaled = w_host / radius_nm**3        # eV, for densities per radius^3

basis_sp = [[0, [0.04 * 2.7**k, 1.0]] for k in range(13)]
basis_sp += [[1, [x, 1.0]] for x in (0.15, 0.5, 1.6)]
basis_spd = basis_sp + [[2, [0.4, 1.0]]]


def core_hamiltonian(mol):
    return mol.intor('int1e_kin') + mol.intor('int1e_nuc')


def solve_pair(basis):
    mol = gto.M(atom=[['H', (0, 0, 0)], ['H', (0, 0, separation)]],
                unit='Bohr', basis={'H': basis}, verbose=0)
    weights, u = np.linalg.eigh(mol.intor('int1e_ovlp'))
    keep = weights > 1e-8
    x = u[:, keep] / np.sqrt(weights[keep])
    n = x.shape[1]
    h = x.T @ core_hamiltonian(mol) @ x
    eri = ao2mo.kernel(mol.intor('int2e', aosym='s8'), x)
    t = ao2mo.restore(1, eri, n).transpose(0, 2, 1, 3).copy()
    one = np.eye(n)
    t += np.einsum('pr,qs->pqrs', h, one)
    t += np.einsum('pr,qs->pqrs', one, h)
    energies, amplitudes = [], []
    for sign, offset in ((1, 0), (-1, 1)):   # singlet, then triplet
        p, q = np.triu_indices(n, offset)
        norm = np.sqrt(1.0 + (p == q))
        rows = t[p, q]
        ham = (rows[:, p, q] + sign * rows[:, q, p]) / np.outer(norm, norm)
        e, v = eigh(ham, subset_by_index=[0, 0])
        c = np.zeros((n, n))
        c[p, q] += v[:, 0] / (np.sqrt(2) * norm)
        c[q, p] += sign * v[:, 0] / (np.sqrt(2) * norm)
        energies.append(e[0] + 1 / separation)
        amplitudes.append(c)
    chi = x.T @ mol.eval_gto('GTOval_sph', nucleus)[0]
    return energies, amplitudes, chi


def triplet_density(c, chi):
    return 2 * np.sum((c.T @ chi)**2)


(e_s, e_t), (c_s, c_t), chi = solve_pair(basis_spd)
(e_s2, e_t2), (_, c_t2), chi2 = solve_pair(basis_sp)
exchange_ev = (e_t - e_s) * donor_hartree
rho_triplet = triplet_density(c_t, chi)
spin_integral = 2 * np.sum(c_t**2)
assert e_t > e_s and abs(spin_integral - 2) < 1e-8
assert abs((e_t2 - e_s2) / (e_t - e_s) - 1) < 0.10   # basis sensitivity
assert abs(triplet_density(c_t2, chi2) / rho_triplet - 1) < 0.01

single = gto.M(atom=[['H', (0, 0, 0)]], unit='Bohr', spin=1,
               basis={'H': basis_spd}, verbose=0)
e1, v1 = eigh(core_hamiltonian(single), single.intor('int1e_ovlp'))
rho_single = (single.eval_gto('GTOval_sph', nucleus)[0] @ v1[:, 0])**2
r_nuc = nucleus[0, 0]
assert abs(e1[0] + 0.5) < 1e-3
assert abs(rho_single / magnetisation(r_nuc) - 1) < 0.02  # Gaussian cusp

# Simple antisymmetrised product of two 1s clouds explains the density
overlap = np.exp(-separation) * (1 + separation + separation**2 / 3)
near = np.exp(-r_nuc) / np.sqrt(np.pi)
far = np.exp(-np.hypot(r_nuc, separation)) / np.sqrt(np.pi)
product_ratio = ((near**2 + far**2 - 2 * overlap * near * far)
                 / (1 - overlap**2) / near**2)
density_ratio = rho_triplet / rho_single
assert abs(density_ratio / product_ratio - 1) < 0.02

a_single = w_scaled * rho_single
a_triplet = w_scaled * rho_triplet / 2
a_undivided = w_scaled * rho_triplet

# ---- unprojected Hamiltonian: singlet and triplet with the nucleus ----
r2 = np.sqrt(0.5)
spin_states = np.array([[0, r2, -r2, 0], [1, 0, 0, 0],
                        [0, r2, r2, 0], [0, 0, 0, 1]]).T
spatial = [c_s, c_t, c_t, c_t]
density_1 = np.array([[(a.T @ chi) @ (b.T @ chi) for b in spatial]
                      for a in spatial])
density_2 = np.array([[(a @ chi) @ (b @ chi) for b in spatial]
                      for a in spatial])
nuclear = spin_matrices(spin_nuc)
one_nuc = np.eye(len(nuclear[2]))


def in_states(op):
    return spin_states.T @ op @ spin_states


def pair_levels(b):
    sz = in_states(embed(HALF[2], 0, 2) + embed(HALF[2], 1, 2))
    electronic = np.diag([0.0] + [exchange_ev] * 3) + g_band * MU_B * b * sz
    ham = np.kron(electronic, one_nuc).astype(complex)
    ham -= g_nuc * MU_N * b * np.kron(np.eye(4), nuclear[2])
    for a in range(3):
        local = (density_1 * in_states(embed(HALF[a], 0, 2))
                 + density_2 * in_states(embed(HALF[a], 1, 2)))
        ham += w_scaled * np.kron(local, nuclear[a])
    return np.linalg.eigvalsh(ham)


zero = pair_levels(0.0)[4:]             # order F = 1/2, 3/2, 5/2
f_low, f_mid, f_high = zero[:2].mean(), zero[2:6].mean(), zero[6:].mean()
a_zero_field = (f_high - f_low) / 4
assert abs(a_zero_field / a_triplet - 1) < 2e-3
assert abs((f_high - f_mid) / (2.5 * a_triplet) - 1) < 2e-3

levels = pair_levels(field_t).reshape(4, 4)
zeeman = abs(g_band) * MU_B * field_t
nuclear_zeeman = g_nuc * MU_N * field_t
assert zeeman < exchange_ev and nuclear_zeeman > a_single
spacing = np.ptp(levels, axis=1) / 3    # singlet, M=+1, M=0, M=-1
a_high_field = (spacing[3] - spacing[1]) / 2
assert abs(a_high_field / a_triplet - 1) < 5e-3
assert abs(spacing[2] - nuclear_zeeman) < 5e-3 * a_triplet

lone = g_band * MU_B * field_t * np.kron(HALF[2], one_nuc).astype(complex)
lone -= nuclear_zeeman * np.kron(np.eye(2), nuclear[2])
lone += a_single * sum(np.kron(HALF[a], nuclear[a]) for a in range(3))
lone_spacing = np.ptp(np.linalg.eigvalsh(lone).reshape(2, 4), axis=1) / 3
assert abs(lone_spacing[0] - spacing[1]) < 0.02 * a_triplet

# ---- size of some neglected effects ----
# not estimated: the electric quadrupole coupling of the nucleus, which can be
# comparable to A or larger and would change the level spacings
# all host nuclei are given the arsenic coupling for this estimate
square = quad(lambda r: 4 * np.pi * r**2
              * (w_scaled * magnetisation(r))**2, 0, 20)[0]
nuclei_per_volume = 8 / lattice_nm**3 * radius_nm**3
random_field = np.sqrt(nuclei_per_volume * square
                       * spin_nuc * (spin_nuc + 1) / 3)
mixing = (random_field / (np.sqrt(2) * exchange_ev))**2
thermal = sc.k * temp_k / sc.e
triplet_share = 3 / (3 + np.exp(exchange_ev / thermal))
excited_factor = np.exp(-0.75 * binding / thermal)
cyclotron = sc.hbar * field_t / (mass * sc.m_e)         # eV
orbital_ratio = cyclotron / (2 * binding)
distant_dipole = (sc.mu_0 / (4 * np.pi) * mu_product / sc.e * 1e27
                  / pair_nm**3 / a_triplet)
assert mixing < 1e-2 and excited_factor < 1e-6 and orbital_ratio < 0.1

print(f'Contact field / (mu0 M(0)), integrated: {field_ratio:.5f}')
print('Spin models: S, lowest local spin density, undivided/direct')
for name, total, lowest, excess in model_results:
    print(f'  {name}: {total:.1f}, {lowest:.3f}, {excess:.3f}')
print('Inputs (rough typical GaAs values)')
print(f'  effective mass: {mass} m_e; permittivity: {permittivity}')
print(f'  lattice constant: {lattice_nm} nm; gap: {gap_ev} eV')
print(f'  band g factor: {g_band}; As nuclear g factor: {g_nuc}')
print(f'  As nuclear spin: {spin_nuc}')
print(f'  Bloch enhancement at As: {bloch_enhancement:.0f}')
print(f'  central-cell shift: {central_cell_ev:.1e} eV')
print(f'  donor distance: {pair_nm} nm; field: {field_t} T')
print(f'  temperature: {temp_k} K')
print(f'Donor radius: {radius_nm:.2f} nm; binding: {binding:.5f} eV')
print(f'Nucleus to near donor: {bond_nm:.3f} nm')
print(f'Donor distance / donor radius: {separation:.3f}')
print(f'Contact strength W, free electron: {w_free:.4e} eV nm^3')
print(f'W times Bloch enhancement: {w_host:.4e} eV nm^3')
print(f'Integral of triplet spin density: {spin_integral:.4f}')
print(f'Envelope density, lone: {rho_single / radius_nm**3:.4e} nm^-3')
print(f'Envelope spin density, triplet: '
      f'{rho_triplet / radius_nm**3:.4e} nm^-3')
print(f'Density ratio triplet/lone: {density_ratio:.4f}')
print(f'Same ratio, product of 1s clouds: {product_ratio:.4f}')
print(f'Singlet-triplet splitting: {exchange_ev:.3e} eV')
print(f'Splitting without d functions, relative: '
      f'{(e_t2 - e_s2) / (e_t - e_s):.4f}')
for label, value in (('lone donor', a_single),
                     ('triplet, divided by 2S', a_triplet),
                     ('triplet, undivided (wrong)', a_undivided)):
    print(f'A, {label}: {value:.4e} eV = {value * EV_TO_MHZ:.5f} MHz')
print(f'A from zero-field levels: {a_zero_field:.4e} eV')
print(f'A from levels in the field: {a_high_field:.4e} eV')
print(f'Undivided / direct: {a_undivided / a_zero_field:.4f}')
print(f'Triplet / lone: {a_triplet / a_single:.4f}')
print(f'Nuclear Zeeman energy: {nuclear_zeeman:.4e} eV')
print(f'Nuclear spacing, triplet M=+1: {spacing[1]:.4e} eV')
print(f'Nuclear spacing, triplet M=0: {spacing[2]:.4e} eV')
print(f'Nuclear spacing, triplet M=-1: {spacing[3]:.4e} eV')
print(f'Nuclear spacing, lone M=+1/2: {lone_spacing[0]:.4e} eV')
print(f'Nuclear spacing, lone M=-1/2: {lone_spacing[1]:.4e} eV')
print(f'Wrong spacing at M=+1: {nuclear_zeeman - a_undivided:.4e} eV')
print(f'Donor overlap: {overlap:.4f}')
print(f'Random host-nuclear field, rms per component: {random_field:.2e} eV')
print(f'Singlet admixture from it: {mixing:.1e}')
print(f'Electron Zeeman energy: {zeeman:.3e} eV')
print(f'Random field / electron Zeeman: {random_field / zeeman:.3f}')
print(f'Thermal energy: {thermal:.3e} eV')
print(f'Triplet population, field ignored: {triplet_share:.3f}')
print(f'Boltzmann factor of n=2 donor level: {excited_factor:.1e}')
print(f'Cyclotron energy / (2 binding): {orbital_ratio:.4f}')
print(f'Binding / gap (nonparabolicity): {binding / gap_ev:.4f}')
print(f'Central-cell shift / binding: {central_cell_ev / binding:.3f}')
print(f'Distant-electron dipole / A: {distant_dipole:.1e}')
print('finished without a failed check')
```

Running it gives:

```
Contact field / (mu0 M(0)), integrated: 0.66667
Spin models: S, lowest local spin density, undivided/direct
  antiferro chain of 3: 0.5, -0.278, 1.000
  ferro pair: 1.0, 1.000, 2.000
  antiferro star of 4: 1.0, -0.500, 2.000
  ferro chain of 3: 1.5, 1.000, 3.000
  ferro chain of 4: 2.0, 1.000, 4.000
Inputs (rough typical GaAs values)
  effective mass: 0.067 m_e; permittivity: 12.9
  lattice constant: 0.565 nm; gap: 1.52 eV
  band g factor: -0.44; As nuclear g factor: 0.96
  As nuclear spin: 1.5
  Bloch enhancement at As: 4400
  central-cell shift: 1.0e-04 eV
  donor distance: 60.0 nm; field: 0.1 T
  temperature: 1.5 K
Donor radius: 10.19 nm; binding: 0.00548 eV
Nucleus to near donor: 0.245 nm
Donor distance / donor radius: 5.889
Contact strength W, free electron: 4.7080e-10 eV nm^3
W times Bloch enhancement: 2.0715e-06 eV nm^3
Integral of triplet spin density: 2.0000
Envelope density, lone: 2.8679e-04 nm^-3
Envelope spin density, triplet: 2.8730e-04 nm^-3
Density ratio triplet/lone: 1.0017
Same ratio, product of 1s clouds: 1.0023
Singlet-triplet splitting: 1.308e-05 eV
Splitting without d functions, relative: 0.9825
A, lone donor: 5.9410e-10 eV = 0.14365 MHz
A, triplet, divided by 2S: 2.9757e-10 eV = 0.07195 MHz
A, triplet, undivided (wrong): 5.9514e-10 eV = 0.14390 MHz
A from zero-field levels: 2.9757e-10 eV
A from levels in the field: 2.9757e-10 eV
Undivided / direct: 2.0000
Triplet / lone: 0.5009
Nuclear Zeeman energy: 3.0264e-09 eV
Nuclear spacing, triplet M=+1: 2.7288e-09 eV
Nuclear spacing, triplet M=0: 3.0263e-09 eV
Nuclear spacing, triplet M=-1: 3.3239e-09 eV
Nuclear spacing, lone M=+1/2: 2.7293e-09 eV
Nuclear spacing, lone M=-1/2: 3.3234e-09 eV
Wrong spacing at M=+1: 2.4312e-09 eV
Donor overlap: 0.0511
Random host-nuclear field, rms per component: 9.46e-08 eV
Singlet admixture from it: 2.6e-05
Electron Zeeman energy: 2.547e-06 eV
Random field / electron Zeeman: 0.037
Thermal energy: 1.293e-04 eV
Triplet population, field ignored: 0.731
Boltzmann factor of n=2 donor level: 1.6e-14
Cyclotron energy / (2 binding): 0.0158
Binding / gap (nonparabolicity): 0.0036
Central-cell shift / binding: 0.018
Distant-electron dipole / A: 8.7e-07
finished without a failed check
```
